# Cell boundaries and the dipole of a neutral periodic charge density: test program

```python
"""
Result under test: for a neutral periodic line charge density lam(x), period L,
the cell dipole d(b) = integral of x*lam(x) from b to b+L
  - changes with the boundary b at the rate L*lam(b),
  - averages to zero over one period of b.
For sheets of charge q, d jumps by q*L when b passes the sheet.
When charge flows, the change of d(b) at fixed b equals the cell-integrated
transported moment minus L times the charge that crossed b.
Units: length nm, charge e, dipole e nm; d/(L*area) is shown in uC/cm2.
Model: rigid ionic sheets with rough values typical of polar hafnia.
"""
from fractions import Fraction as F
import numpy as np
import sympy as sp
from scipy.constants import e as e_charge, epsilon_0

# ---------- model parameters ----------
L_exact, area_exact, shift_exact = F(1, 4), F(26, 100), F(-5, 100)
L, area, shift = float(L_exact), float(area_exact), float(shift_exact)
q_hf, q_ox = 8, -4
nonpolar = [(F(0), q_hf), (L_exact / 2, q_ox), (L_exact / 2, q_ox)]
polar = [(F(0), q_hf), (L_exact / 2 + shift_exact, q_ox), (L_exact / 2, q_ox)]
width_hf, width_ox = 0.02, 0.03
to_uC = e_charge * 1e18 * 100            # e/nm2 -> uC/cm2


def pol(dipole):
    """Cell dipole in e nm -> dipole per volume in uC/cm2."""
    return float(dipole) / (L * area) * to_uC


# ---------- sheets: exact direct sums ----------
def sheet_dipole(b, sheets):
    return sum(q * (b + (x - b) % L_exact) for x, q in sheets)


def sheet_intervals(sheets, extra=()):
    cuts = sorted({x % L_exact for x, _ in sheets} | set(extra) | {F(0), L_exact})
    return [(lo, hi, sheet_dipole((lo + hi) / 2, sheets))
            for lo, hi in zip(cuts[:-1], cuts[1:])]


def sheet_average(sheets):
    return sum((hi - lo) * d for lo, hi, d in sheet_intervals(sheets)) / L_exact


assert sheet_average(polar) == 0 and sheet_average(nonpolar) == 0
tiny = F(1, 10**6)
for x_sheet, q_sheet in polar:
    jump = sheet_dipole(x_sheet + tiny, polar) - sheet_dipole(x_sheet - tiny, polar)
    assert jump == q_sheet * L_exact

# change between the two states, on each interval of boundary positions
swept_lo, swept_hi = L_exact / 2 + shift_exact, L_exact / 2
changes = []
for lo, hi, d_polar in sheet_intervals(polar):
    change = d_polar - sheet_dipole((lo + hi) / 2, nonpolar)
    changes.append((lo, hi, change))
moment_moved = q_ox * shift_exact         # transported moment per cell
for lo, hi, change in changes:
    inside = swept_lo <= lo and hi <= swept_hi
    crossed = -q_ox if inside else 0      # negative sheet moving left
    assert change == moment_moved - L_exact * crossed

# ---------- smeared sheets: quadrature ----------
nodes, weights = np.polynomial.legendre.leggauss(140)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2
images = np.arange(-4, 7) * L


def periodic_gauss(x, centre, width):
    z = (np.asarray(x)[..., None] - centre - images) / width
    return np.exp(-z**2 / 2).sum(axis=-1) / (width * np.sqrt(2 * np.pi))


def density(x, sheets, extra_width=0.0, extra_charge=0.0):
    total = 0.0
    for centre, q in sheets:
        base = width_hf if q > 0 else width_ox
        charge = q + (extra_charge if q > 0 else 0.0)
        total = total + charge * periodic_gauss(
            x, float(centre), np.hypot(base, extra_width))
    return total


def smooth_dipole(b, sheets, **options):
    x = np.asarray(b, float)[..., None] + L * unit_nodes
    return L * (x * density(x, sheets, **options)) @ unit_weights


cell_charge = L * density(L * unit_nodes, polar) @ unit_weights
assert abs(cell_charge) < 1e-10

b_test = np.array([0.013, 0.06, 0.1, 0.17, 0.23])
step = 1e-5
slope = (smooth_dipole(b_test + step, polar)
         - smooth_dipole(b_test - step, polar)) / (2 * step)
assert np.allclose(slope, L * density(b_test, polar), atol=1e-4)
assert np.allclose(smooth_dipole(b_test + L, polar),
                   smooth_dipole(b_test, polar), atol=1e-9)

smooth_mean = smooth_dipole(L * unit_nodes, polar) @ unit_weights
assert abs(smooth_mean) < 1e-10
assert abs(smooth_dipole(L * unit_nodes, nonpolar) @ unit_weights) < 1e-10

# Fourier series of the dipole against direct quadrature
n_grid = 256
coeff = np.fft.fft(density(np.arange(n_grid) * L / n_grid, polar)) / n_grid
order = np.fft.fftfreq(n_grid, 1 / n_grid)
keep = (order != 0) & (np.abs(order) < n_grid / 2)
G = 2 * np.pi * order[keep] / L
series = (np.exp(1j * np.outer(b_test, G)) @ (L * coeff[keep] / (1j * G))).real
assert np.allclose(series, smooth_dipole(b_test, polar), atol=1e-9)

# a charged cell: the average depends on where the averaging starts
extra = 1.0
charged_means = []
for start in (0.0, 0.03):
    mean = smooth_dipole(start + L * unit_nodes, polar,
                         extra_charge=extra) @ unit_weights
    assert abs(mean - extra * (start + L)) < 1e-9
    charged_means.append((start, mean))

# current relation: one smeared oxygen sheet moves at constant speed
track = L / 2 + shift * unit_nodes
crossed_charge = np.array([
    q_ox * shift * np.sum(unit_weights * np.array(
        [periodic_gauss(b, centre, width_ox) for centre in track]))
    for b in b_test])
smooth_change = smooth_dipole(b_test, polar) - smooth_dipole(b_test, nonpolar)
assert np.allclose(smooth_change, q_ox * shift - L * crossed_charge, atol=1e-9)

# symbolic sinusoidal density
xs, bs = sp.symbols("x b", real=True)
Ls, amp = sp.symbols("L amplitude", positive=True)
sine_dipole = sp.integrate(xs * amp * sp.sin(2 * sp.pi * xs / Ls), (xs, bs, bs + Ls))
sine_claim = -amp * Ls**2 * sp.cos(2 * sp.pi * bs / Ls) / (2 * sp.pi)
assert sp.simplify(sp.expand_trig(sp.expand(sine_dipole - sine_claim))) == 0
assert sp.simplify(sp.integrate(sine_dipole, (bs, 0, Ls))) == 0

# ---------- size of neglected effects (rough typical inputs) ----------
born_ox, field_MV_cm, eps_r = -2.5, 1.0, 30.0
breakdown_MV_cm, thermal_nm, z_hf = 4.0, 0.007, 72
true_change = pol(moment_moved)
born_change = true_change * born_ox / (q_ox / 2)
induced = epsilon_0 * (eps_r - 1) * field_MV_cm * 1e8 * 100
depol = true_change * 0.01 / (epsilon_0 * eps_r) / 1e8


def rms_spread(extra_width):
    d = smooth_dipole(L * unit_nodes, polar, extra_width=extra_width)
    return pol(np.sqrt(d**2 @ unit_weights))


# ---------- output ----------
print(f"period L = {L:.3f} nm, area = {area:.2f} nm2, oxygen shift = {shift:.3f} nm")
print(f"sheet charges: Hf {q_hf:+d} e, each O {q_ox:+d} e")
print(f"1 e/nm2 = {to_uC:.3f} uC/cm2; 1 e nm per cell = {pol(1):.2f} uC/cm2")
for name, sheets in (("nonpolar", nonpolar), ("polar", polar)):
    for lo, hi, d in sheet_intervals(sheets):
        print(f"{name}: b in ({float(lo):.3f}, {float(hi):.3f}) nm: "
              f"d = {float(d):+.3f} e nm = {pol(d):+.1f} uC/cm2")
    print(f"{name}: exact average of d = {sheet_average(sheets)} e nm")
for lo, hi, change in changes:
    print(f"polar minus nonpolar, b in ({float(lo):.3f}, {float(hi):.3f}) nm: "
          f"{float(change):+.3f} e nm = {pol(change):+.1f} uC/cm2")
print(f"transported moment = {float(moment_moved):+.3f} e nm per cell")
print(f"rigid-ion polarization change for this oxygen shift = {true_change:+.1f} uC/cm2")
print(f"Gaussian widths: Hf {width_hf:.3f} nm, O {width_ox:.3f} nm")
for b, d, lam, dd, qc in zip(b_test, smooth_dipole(b_test, polar),
                             density(b_test, polar), smooth_change, crossed_charge):
    print(f"smeared, b = {b:.3f} nm: d = {d:+.4f} e nm, density = {lam:+.2f} e/nm, "
          f"change = {dd:+.4f} e nm, crossed = {qc:+.4f} e")
print(f"smeared polar average below 1e-10 e nm: {abs(smooth_mean) < 1e-10}")
for start, mean in charged_means:
    print(f"cell with +{extra:.0f} e extra, average from b = {start:.2f} nm: "
          f"{mean:.4f} e nm")
print("Neglected effects, from rough typical inputs:")
print(f"dynamical O charge {born_ox:.1f} e: change = {born_change:.1f} uC/cm2")
print(f"relative permittivity {eps_r:.0f}, field {field_MV_cm:.1f} MV/cm: "
      f"induced = {induced:.2f} uC/cm2")
print(f"unscreened depolarizing field, linear estimate far outside its valid range = {depol:.1f} MV/cm "
      f"(rough breakdown {breakdown_MV_cm:.0f} MV/cm)")
print(f"rms spread of smeared d/(L area) = {rms_spread(0.0):.1f} uC/cm2")
print(f"same with {thermal_nm:.3f} nm thermal smearing at 300 K = "
      f"{rms_spread(thermal_nm):.1f} uC/cm2")
print(f"jump at Hf sheet, net ionic charge = {pol(q_hf * L):.0f} uC/cm2")
print(f"jump at Hf sheet, bare nuclei (Z = {z_hf}) = {pol(2 * z_hf * L):.0f} uC/cm2")
print("checks complete")
```

Output:

```
period L = 0.250 nm, area = 0.26 nm2, oxygen shift = -0.050 nm
sheet charges: Hf +8 e, each O -4 e
1 e/nm2 = 16.022 uC/cm2; 1 e nm per cell = 246.49 uC/cm2
nonpolar: b in (0.000, 0.125) nm: d = +1.000 e nm = +246.5 uC/cm2
nonpolar: b in (0.125, 0.250) nm: d = -1.000 e nm = -246.5 uC/cm2
nonpolar: exact average of d = 0 e nm
polar: b in (0.000, 0.075) nm: d = +1.200 e nm = +295.8 uC/cm2
polar: b in (0.075, 0.125) nm: d = +0.200 e nm = +49.3 uC/cm2
polar: b in (0.125, 0.250) nm: d = -0.800 e nm = -197.2 uC/cm2
polar: exact average of d = 0 e nm
polar minus nonpolar, b in (0.000, 0.075) nm: +0.200 e nm = +49.3 uC/cm2
polar minus nonpolar, b in (0.075, 0.125) nm: -0.800 e nm = -197.2 uC/cm2
polar minus nonpolar, b in (0.125, 0.250) nm: +0.200 e nm = +49.3 uC/cm2
transported moment = +0.200 e nm per cell
rigid-ion polarization change for this oxygen shift = +49.3 uC/cm2
Gaussian widths: Hf 0.020 nm, O 0.030 nm
smeared, b = 0.013 nm: d = +0.6648 e nm, density = +122.85 e/nm, change = +0.1807 e nm, crossed = +0.0772 e
smeared, b = 0.060 nm: d = +0.8736 e nm, density = -50.26 e/nm, change = -0.0934 e nm, crossed = +1.1736 e
smeared, b = 0.100 nm: d = +0.2000 e nm, density = -75.18 e/nm, change = -0.3953 e nm, crossed = +2.3814 e
smeared, b = 0.170 nm: d = -0.7324 e nm, density = -17.57 e/nm, change = +0.1340 e nm, crossed = +0.2641 e
smeared, b = 0.230 nm: d = -0.4832 e nm, density = +96.32 e/nm, change = +0.1990 e nm, crossed = +0.0040 e
smeared polar average below 1e-10 e nm: True
cell with +1 e extra, average from b = 0.00 nm: 0.2500 e nm
cell with +1 e extra, average from b = 0.03 nm: 0.2800 e nm
Neglected effects, from rough typical inputs:
dynamical O charge -2.5 e: change = 61.6 uC/cm2
relative permittivity 30, field 1.0 MV/cm: induced = 2.57 uC/cm2
unscreened depolarizing field, linear estimate far outside its valid range = 18.6 MV/cm (rough breakdown 4 MV/cm)
rms spread of smeared d/(L area) = 161.3 uC/cm2
same with 0.007 nm thermal smearing at 300 K = 158.4 uC/cm2
jump at Hf sheet, net ionic charge = 493 uC/cm2
jump at Hf sheet, bare nuclei (Z = 72) = 8874 uC/cm2
checks complete
```
